# Capture-emission-time density from the mixed logarithmic derivative of threshold shift

## What a direct reading gets wrong

A transistor is stressed for a time $t_s$, its gate is returned to the recovery bias, and the threshold shift $V(t_s,t_r)$ still present after a further time $t_r$ is recorded. One would like to turn these readings into a map: how much shift comes from traps with a given capture time and emission time. The mixed logarithmic derivative

$$D=-\frac{\partial^2V}{\partial\ln t_s\,\partial\ln t_r} \tag{1}$$

can be read directly as that map, with the measurement times taken as the time constants. In the example below, where the true map is known, a density obtained this way from four noiseless readings is 12 % too low. A single trap, which should be a point, appears as a patch more than a decade wide. The derivative does determine the map, but through a known blur. One trap is enough to find it.

## One trap

Let a trap have mean occupancy $f$, averaged over many repeated runs, capture rate $c$ and emission rate $e$. The empty fraction $1-f$ captures and the filled fraction emits:

$$\frac{df}{dt}=c(1-f)-ef=c-(c+e)f .$$

For constant rates the stationary value is $f_\infty=c/(c+e)$. Subtracting it gives $d(f-f_\infty)/dt=-(c+e)(f-f_\infty)$, so the distance from equilibrium decays exponentially at the rate $c+e$.

Let H denote the stress bias and L the recovery bias, with equilibrium occupancies $f_H$ and $f_L$. Define

$$\tau_c=\frac1{c_H+e_H},\qquad \tau_e=\frac1{c_L+e_L}.$$

These are relaxation times. They become the pure capture time $1/c_H$ and the pure emission time $1/e_L$ when the reverse rate in each phase is negligible. I assume that every stress starts from equilibrium at the recovery bias, $f=f_L$. At the end of stress

$$f(t_s)-f_L=f_H+(f_L-f_H)e^{-t_s/\tau_c}-f_L=(f_H-f_L)\left(1-e^{-t_s/\tau_c}\right).$$

During recovery this excess decays with $\tau_e$:

$$\Delta f=(f_H-f_L)\left(1-e^{-t_s/\tau_c}\right)e^{-t_r/\tau_e}. \tag{2}$$

**Limit: short stress.** For $t_s\ll\tau_c$ and $t_r\to0$, equation (2) gives

$$\Delta f\approx(f_H-f_L)(c_H+e_H)t_s=[c_H(1-f_L)-e_Hf_L]\,t_s,$$

because $f_H(c_H+e_H)=c_H$. This is the initial net capture rate times the stress time, as it should be.

Now differentiate. Since $\partial/\partial\ln t=t\,\partial/\partial t$,

$$\frac{\partial}{\partial\ln t}\left(1-e^{-t/\tau}\right)=\frac t\tau e^{-t/\tau}=k(u),\qquad \frac{\partial}{\partial\ln t}e^{-t/\tau}=-k(u),$$

$$k(u)=e^u\exp(-e^u),\qquad u=\ln(t/\tau). \tag{3}$$

The minus sign from recovery cancels the one in (1). If a filled trap shifts the threshold by $\eta$, its contribution is

$$D=\eta(f_H-f_L)\,k(\ln t_s-\ln\tau_c)\,k(\ln t_r-\ln\tau_e).$$

The substitution $X=e^u$, $dX=e^u\,du$, gives $\int k\,du=\int_0^\infty e^{-X}dX=1$. The patch therefore carries the full weight $\eta(f_H-f_L)$. Its maximum lies at $u=0$, because $k'(u)=(1-e^u)k(u)$. The full width at half maximum is 1.06 decades along each axis.

The patch is lopsided. For $t\ll\tau$, $k\approx t/\tau$ falls by one decade per decade of time; for $t\gg\tau$ it falls as $e^{-t/\tau}$, apart from a factor $t/\tau$. A trap thus casts its long tail towards times shorter than its time constant.

## Many traps

Suppose that the traps act independently and their threshold contributions add. Write $x=\ln t_s$, $y=\ln t_r$, and let $g(x',y')\,dx'dy'$ be the sum of $\eta(f_H-f_L)$ over traps with $\ln\tau_c$ in $dx'$ and $\ln\tau_e$ in $dy'$. Then

$$V=\iint g(x',y')\left(1-e^{-e^{x-x'}}\right)e^{-e^{y-y'}}dx'dy', \tag{4}$$

and differentiating under the integral with (3) gives

$$D(x,y)=\iint k(x-x')\,k(y-y')\,g(x',y')\,dx'dy'. \tag{5}$$

This is the relation between derivative and density for first-order traps. The density is weighted by step height and by occupancy change; it is not a count of traps. A trap that is fuller at recovery bias than at stress bias enters with negative weight. Since $k>0$, a non-negative $g$ gives a non-negative $D$. A value of $D$ that is negative beyond the noise therefore points to such traps or to a failure of the model.

A permanent shift $P(t_s)$ that does not recover can be added to (4) without changing $D$, because its derivative with respect to $t_r$ vanishes. The map is blind to it.

**Limit: abrupt switching.** If each trap filled suddenly at $t_s=\tau_c$ and emptied suddenly at $t_r=\tau_e$, (4) would become

$$V_0(x,y)=\int_{-\infty}^{x}dx'\int_y^\infty dy'\,g(x',y'). \tag{6}$$

The derivative with respect to $x$ leaves $\int_y^\infty g(x,y')dy'$; the derivative with respect to $y$, a lower limit, gives $-g(x,y)$. Hence $D=g$. The direct reading of (1) thus rests on replacing $k$ by a delta function.

**Limit: exponential density.** Let $g\propto e^{\alpha x+\beta y}$ over a range much wider than the kernel. With $x'=x-u$, the capture factor in (5) is

$$\int k(u)e^{-\alpha u}du=\int_0^\infty X^{-\alpha}e^{-X}dX=\Gamma(1-\alpha),$$

so $D=\Gamma(1-\alpha)\Gamma(1-\beta)\,g$ for $\alpha,\beta<1$. The blur then leaves the slopes intact and changes the height. At $\alpha\ge1$ the integral diverges at large $\tau$: the short-time tails of slow traps outweigh the local traps, and $D$ no longer reports the density near $(x,y)$.

## Where the reading belongs

For a smooth map the blur can be expanded in the moments of $k$. Their generating function is the integral just found with $s=-\alpha$, $\int e^{su}k(u)\,du=\Gamma(1+s)$. The product form of the gamma function,

$$\Gamma(1+s)=e^{-\gamma s}\prod_{n=1}^\infty\frac{e^{s/n}}{1+s/n}, \tag{7}$$

with Euler's constant $\gamma=0.5772$, has the logarithm

$$\ln\Gamma(1+s)=-\gamma s+\sum_n\left[\frac sn-\ln\left(1+\frac sn\right)\right]=-\gamma s+\frac{\pi^2}{12}s^2-\frac{\zeta(3)}3s^3+\dots$$

Here $\sum n^{-2}=\pi^2/6$ and $\sum n^{-3}=\zeta(3)$. The coefficient of $s^m/m!$ is the $m$-th cumulant. The mean of $u$ is therefore $-\gamma$, its variance $\pi^2/6$ and its third central moment $-2\zeta(3)=-2.404$. The standard deviation is 0.56 decades.

In (5) put $x'=x-u$, $y'=y-v$ and expand to first order:

$$D(x,y)=g+\gamma(g_x+g_y)+\dots$$

The first-order error can be removed by evaluating $D$ at $(x-\gamma,y-\gamma)$. The argument of $g$ is then $(x-w,y-z)$ with $w=u+\gamma$ and $z=v+\gamma$. Both have zero mean, and the mean of $wz$ vanishes because the two kernels are separate factors. What remains is

$$D(x-\gamma,y-\gamma)=g+\frac{\pi^2}{12}(g_{xx}+g_{yy})+\frac{\zeta(3)}3(g_{xxx}+g_{yyy})+\dots \tag{8}$$

with $g$ evaluated at $(x,y)$. The third-order sign is positive because $-\frac16(-2\zeta(3))=\zeta(3)/3$. In terms of times, a value of $D$ measured at $(t_s,t_r)$ estimates the density at

$$\tau_c=e^\gamma t_s,\qquad\tau_e=e^\gamma t_r,\qquad e^\gamma=1.781, \tag{9}$$

a displacement of 0.25 decades on each axis.

**Limit: exponential density again.** For $g\propto e^{\alpha x}$, the relabelled reading divided by $g$ is $\Gamma(1-\alpha)e^{-\gamma\alpha}$. The series above with $s=-\alpha$ gives $1+\pi^2\alpha^2/12+\dots$, in agreement with (8). At $\alpha=\frac12$ the full ratio is $\sqrt{\pi/1.781}=1.33$, whereas the second-order formula gives 1.21. Relabelling is an approximation for gentle slopes.

**Limit: broad map.** If all widths of a map double and the observation point moves outward in proportion, a first-order relative error should halve and a second-order one should fall to a quarter. I tested this with the Gaussian map of the next section, its widths multiplied by four and then by eight, at points 7 and 14 decades above the mean on both axes. The relabelled error fell by a factor 0.255 and the plain one by 0.470. The plain error also contains a second-order part of the same sign here, which falls faster and brings the ratio below one half.

Relabelling need not win at every point. Where $g_x$ and $g_y$ have opposite signs, the first-order errors of the plain reading partly cancel.

## Four readings

Measurements give differences, not derivatives. Integrate (1) over a cell between stress times $t_1<t_2$ and recovery times $r_1<r_2$. Each integration undoes one derivative:

$$W=\iint_{\rm cell}D\,dx\,dy=V(t_2,r_1)-V(t_1,r_1)-V(t_2,r_2)+V(t_1,r_2). \tag{10}$$

No small-step approximation enters. The first two terms give the shift added by the longer stress and seen at $r_1$; the last two subtract the part still present at $r_2$.

The example is electron trapping in an n-channel transistor with a SiO$_2$/HfO$_2$ gate stack at 398 K (125 °C). The assumed map is a Gaussian in the decimal logarithms of the time constants in seconds. Its total weight is $S=50$ mV, its means are 1 (capture) and 0 (emission), its widths $\sigma_c=3$ and $\sigma_e=2.5$ decades, and its correlation $\rho=0.5$:

$$g_{10}=\frac{S}{2\pi\sigma_c\sigma_e\sqrt{1-\rho^2}}\exp\left[-\frac{a^2-2\rho ab+b^2}{2(1-\rho^2)}\right],$$

$$a=\frac{\log_{10}\tau_c-1}{\sigma_c},\qquad b=\frac{\log_{10}\tau_e}{\sigma_e}.$$

The subscript marks a density per decade squared. It is $(\ln10)^2$ times the density per e-fold squared, because a decade contains $\ln10$ e-folds on each axis.

Equation (4) gives these noiseless readings:

| | $t_r=10$ s | $t_r=100$ s |
|---|---|---|
| $t_s=100$ s | 6.925 mV | 3.603 mV |
| $t_s=1000$ s | 9.160 mV | 4.960 mV |

From (10),

$$W=9.160-6.925-4.960+3.603=0.878\ \text{mV}.$$

The cell measures one decade by one decade, so its mean density is 0.878 mV/decade², or 0.166 mV per e-fold squared.

The logarithmic centre of the cell is $t_s=316$ s, $t_r=31.6$ s. The true density at these values is 0.996 mV/decade², and the reading is 12 % below it. Equation (9) assigns the reading instead to $\tau_c=563$ s, $\tau_e=56.3$ s. There $a=0.584$ and $b=0.700$, the prefactor is 1.225 mV/decade², the exponential is 0.755, and the true density is 0.925 mV/decade². The reading is 5 % below this value.

The remaining error can be predicted. Averaging over a cell of width $h$ adds the variance of a uniform distribution, $h^2/12$, to that of the kernel on each axis. In decades, with $h=1$, the second-order relative error is

$$\frac12\left[\frac{\pi^2/6}{(\ln10)^2}+\frac1{12}\right]\frac{\nabla^2g_{10}}{g_{10}}=0.197\,\frac{\nabla^2g_{10}}{g_{10}}.$$

For the Gaussian, the logarithmic slopes have magnitudes

$$p_c=\frac{a-\rho b}{(1-\rho^2)\sigma_c}=0.104,\qquad p_e=\frac{b-\rho a}{(1-\rho^2)\sigma_e}=0.218.$$

Differentiating twice gives

$$\frac{\nabla^2g_{10}}{g_{10}}=p_c^2+p_e^2-\frac1{1-\rho^2}\left(\frac1{\sigma_c^2}+\frac1{\sigma_e^2}\right)=0.058-0.361=-0.303.$$

The prediction is $-6.0$ %, against an actual error of $-5.0$ %. The difference belongs to the higher orders of the expansion. The error is negative because the curvature of the map is negative here: the blur moves weight from the top of the hill to its flanks.

The sharp integral (6) can be corrected in the same way. Since $1-e^{-e^u}$ is the integral of $k$ up to $u$, and $e^{-e^u}$ the integral beyond it, the true $V$ is $V_0$ blurred by the same two kernels. For 1000 s of stress and 10 s of recovery, (6) gives 9.65 mV, 5 % above the 9.16 mV of (4). With both limits multiplied by $e^\gamma$ it gives 8.95 mV, 2 % below.

## Undoing the blur

A convolution becomes a product under Fourier transformation. With $\omega$ the angular frequency per e-fold,

$$\int k(u)e^{-i\omega u}du=\Gamma(1-i\omega),\qquad \hat g(\omega,\nu)=\frac{\hat D(\omega,\nu)}{\Gamma(1-i\omega)\,\Gamma(1-i\nu)}. \tag{11}$$

The gamma function has no zeros, so complete noiseless data determine one map. For the example's Gaussian, I blurred the map numerically and inverted it with (11), keeping frequencies below 2 per e-fold. The largest error was $3\times10^{-14}$ of the peak.

Noise changes the situation. From (7), the squared modulus is

$$|\Gamma(1-i\omega)|^2=\prod_n\frac1{1+\omega^2/n^2}=\frac{\pi\omega}{\sinh\pi\omega},$$

by the product form of the hyperbolic sine. The inversion multiplies a ripple by $[\sinh(\pi\omega)/(\pi\omega)]^{1/2}$ per axis. A ripple with a period of two decades on both axes is amplified 8.5 times; with a period of one decade, 308 times.

**Limit: slow variation.** As $\omega\to0$ the gain tends to one, so broad features need little correction. Detail finer than about a decade requires very low noise or added assumptions about the map.

Even without inversion, (10) combines four readings. If they have independent noise of standard deviation $s$, the variances add to $4s^2$ and the cell noise is $2s$. For $s=0.020$ mV it is 0.040 mV, or 4.6 % of the cell density, comparable with the smoothing error.

## The real gate stack

The parameters are rough: 0.8 nm of SiO$_2$ under 2.0 nm of HfO$_2$, with relative permittivities 3.9 and 20, giving an equivalent oxide thickness of $0.8+2.0\times3.9/20=1.19$ nm. The model shift at the end of a 1000 s stress is 38 mV, within the tens of millivolts that accelerated stress can produce in such stacks. With 1.0 V of overdrive and a depletion charge of 0.5 µC/cm², the fields are 9.9 MV/cm in SiO$_2$ and 1.9 MV/cm in HfO$_2$, below rough breakdown fields of 15 and 5 MV/cm. These values treat the inversion layer as infinitely thin; adding a rough 0.4 nm of equivalent thickness for it lowers the SiO$_2$ field to 7.7 MV/cm. The SiO$_2$ field is still a large fraction of its breakdown value, so the creation of new traps, which the fixed map omits, cannot be excluded. Of the effects on the time axes estimated here, the largest comes from the assumption of constant rates. At fixed gate voltage, trapped charge reduces the channel charge and hence the field in the SiO$_2$. For a trap at the SiO$_2$/HfO$_2$ boundary, the level moves by up to $(0.8/1.19)\times38.5=25.9$ meV, against $k_BT=34.3$ meV. If the capture barrier changes by no more than this, that change lengthens $\tau_c$ by at most 0.33 decades. Across the cell, one decade wide, this bound changes by 0.05 decades. Stretching the capture axis by that fraction would change the local density by about 5 %. The bound of 0.33 decades holds for a trap at the boundary and an inversion layer of zero thickness. It becomes 0.37 decades with the 0.4 nm layer, 0.41 decades for traps and charge in the middle of the HfO$_2$, and 0.49 decades if the level moves by the whole 38.5 meV.

Other departures can also be sized:

- **Two-step capture.** Two equal, irreversible steps with the same total mean time replace the capture kernel by $4e^{2u}\exp(-2e^u)$. Its mean lies 0.13 decades later and its standard deviation is 0.35 decades. The factor $e^\gamma$ thus belongs to one-step kinetics.
- **Incomplete recovery.** If stress times grow tenfold on one device and a trap never empties between them, its accumulated stress time is $1+0.1+0.01+\dots=1.11$ times the last one, a displacement of 0.05 decades.
- **Temperature.** For $\ln\tau=E/k_BT$ plus a constant and a rough barrier $E=0.9$ eV, an error of 1 K moves $\tau$ by 0.03 decades.
- **Tunnelling.** A rough elastic estimate through the SiO$_2$, with a flat barrier of 3.1 eV, mass 0.5 electron masses and attempt time $10^{-13}$ s, gives 3 ns; the field in the oxide lowers the barrier and shortens this time. Tunnelling to the SiO$_2$/HfO$_2$ boundary would not by itself supply time constants of seconds; for traps there, the rates must include a further barrier.
- **Finite window.** Stress and recovery times from 1 µs to $10^5$ s capture 88 % of the map's weight.

The density also needs enough traps. A charge at the channel interface under a 10 µm² gate shifts the threshold by 0.55 µV, so the cell would hold about 1600 such traps if each went from empty to filled under stress. For exponentially distributed step heights of mean $\eta$, the mean square is $2\eta^2$. A Poisson number with mean $N$ then gives a total of mean $N\eta$ and variance $2N\eta^2$, hence a relative scatter $\sqrt{2/N}=3.5$ % in what the cell holds. For charges at the SiO$_2$/HfO$_2$ boundary the step is only 0.18 µV, the number about 4900 and the scatter 2.0 %. The reading $W$ scatters differently. Averaged over many repeated runs it varies less from device to device, because the blur draws on more traps, each with only part of its step. Taken from single runs it varies more here, because each trap captures and emits at random instants. Under a 0.003 µm² gate the step is 1.8 mV and the mean number is 0.5. In a single recovery run of such a device, each emission is an abrupt step at a random time. Averaged over many repeated runs, the device shows a sum of patches, each a product of two kernels (3). With about 27 traps on the whole map, roughly two thirds of the patches have a neighbour within one full width on both axes, and they merge into about 15 peaks; a smooth density then describes the average over many devices.

## Numbers as computed

```
Total map weight: 50.0 mV
Mean log10(tau/s), capture, emission: 1.0, 0.0
Map widths: 3.0, 2.5 decades; corr. 0.5
Temperature: 398.15 K
Kernel mean: -0.5772 e-folds
Kernel variance: 1.6449 e-folds^2
Kernel third central moment: -2.4041 e-folds^3
Kernel standard deviation: 0.557 decades
Kernel full width at half maximum: 1.062 decades
Time relabelling factor exp(gamma): 1.7811
Time relabelling: 0.2507 decades
V(ts=100 s, tr=10 s): 6.9246 mV
V(ts=100 s, tr=100 s): 3.6026 mV
V(ts=1000 s, tr=10 s): 9.1598 mV
V(ts=1000 s, tr=100 s): 4.9598 mV
Cell density: 0.8781 mV/decade^2
Cell density per e-fold^2: 0.1656 mV
Cell centre ts, tr: 316.2, 31.62 s
Relabelled tau_c, tau_e: 563.2, 56.32 s
True density at cell centre: 0.9964 mV/decade^2
True density at relabelled times: 0.9246 mV/decade^2
Error without relabelling: -11.88 %
Error with relabelling: -5.03 %
Second-order prediction of that error: -5.97 %
Sharp estimate of V(1000 s, 10 s): 9.647 mV
Same, thresholds times exp(gamma): 8.953 mV
Error ratio, map twice as wide, relabelled: 0.255
Error ratio, map twice as wide, plain: 0.470
Fourier inversion error / map peak: 2.7e-14
Two-axis noise gain, 1-decade period: 308
Two-axis noise gain, 2-decade period: 8.5
Reading noise: 0.020 mV; cell noise: 0.040 mV
Cell noise / cell density: 4.6 %
Equivalent oxide thickness: 1.190 nm
Step height, 10 um2 gate: 0.552 uV
Traps in cell, 10 um2: 1590; scatter 3.5 %
Step height, 0.003 um2 gate: 1.84 mV
Mean traps in cell, 0.003 um2: 0.48
Shift at end of stress, 100 s: 32.94 mV
Shift at end of stress, 1000 s: 38.48 mV
Field feedback on tau_c, upper bound: 0.327 decades
Change of feedback across the cell: 0.047 decades
Two-step capture, move of kernel mean: 0.133 decades
Two-step kernel st. dev.: 0.349 decades
Unrecovered earlier stresses, at most: 0.046 decades
1 K error at 0.9 eV barrier: 0.0286 decades
Map weight in window 1 us to 1e5 s: 88.2 %
Field in SiO2: 9.85 MV/cm (rough limit 15)
Field in HfO2: 1.92 MV/cm (rough limit 5)
Elastic tunnelling time through SiO2: 2.7e-09 s
```
